Position and Variance of the Differentiated Marcus-Hush-Chidsey Reduction Rate

A redox group is held 2 nm from a metal electrode in water at 298.15 K. Its reorganisation energy is 0.85 eV. When its reduction rate is differentiated by driving force, the resulting peak has variance 0.04585 eV². If the whole variance is ascribed to the thermal motion of the medium, for which the variance is 2λkT, the inferred reorganisation energy is 0.892 eV. The peak itself stands at 0.850 eV. The discrepancy of 0.042 eV comes from the thermal spread of the electrons in the metal.

**Model and conventions**

Let x = −e(E − E°′) be the driving force for reduction, where E is the electrode potential, E°′ the formal potential and e the positive elementary charge. A more negative potential makes x larger, and 1 eV of driving force corresponds to 1 V. The energy ε of a metal electron is measured from the Fermi level, and

f(ε) = 1/[1 + exp(ε/kT)]

is the probability that its state is occupied. The assumptions are these.

(A) The electronic coupling V is weak, so that the golden rule applies.

(B) The product |V|²ρ, with ρ the density of metal states, is constant over a band without edges. This is the wide-band assumption.

(C) The medium is classical and responds linearly, with the same reorganisation energy λ > 0 in the oxidised and reduced states.

(D) The temperature is fixed, the whole applied potential acts on the reaction, and transport does not limit the rate.

Write s² = 2λkT and let

G(v) = exp[−v²/(2s²)]/√(2πs²)

be the normalised Gaussian of variance s².

**Lemma 1 (the rate).** Under (A) to (D),

k(x) = k_max ∫ f(ε) G(ε + x − λ) dε, k_max = (2π/ħ)|V|²ρ.

Integrals without limits run over the whole real line.

*Proof.* A linear medium can be described by one coordinate q along which the two states differ. Scale it so that the oxidised state has its minimum at q = 0 and the reduced state at q = 1:

U_O = λq²

U_R = λ(q − 1)² − x − ε.

The term −x − ε is the reaction free energy when an electron of energy ε is taken from the metal. The gap between the curves is

U_R − U_O = λ(1 − 2q) − x − ε.

Before transfer, q has the Boltzmann weight exp(−λq²/kT), a Gaussian of mean zero and variance kT/(2λ). The gap is linear in q with slope −2λ. It is therefore Gaussian, with mean λ − x − ε and variance

4λ² · kT/(2λ) = 2λkT = s².

The golden rule gives each metal state the rate (2π/ħ)|V|² times the probability density of a zero gap. That density is G(0 − (λ − x − ε)) = G(ε + x − λ). Adding the occupied states, f(ε)ρ dε of them in each energy interval, gives the lemma. ∎

**Theorem.** Define P(x) = (1/k_max) dk/dx. Under the stated assumptions:

(i) P is positive and has unit area.

(ii) P is symmetric about x = λ, has its only maximum there, and k(λ) = k_max/2.

(iii) The variance of P is

σ² = 2λkT + (πkT)²/3.

The proof needs the distribution L(ε) = −df/dε.

**Lemma 2 (the thermal distribution).** L is positive and even, has unit area, decreases strictly with |ε|, and has variance (πkT)²/3.

*Proof.* Differentiation gives

L(ε) = (1/kT) exp(ε/kT)/[1 + exp(ε/kT)]² = 1/[4kT cosh²(ε/2kT)],

where the second form follows on dividing numerator and denominator by exp(ε/kT). It is positive, even and strictly decreasing in |ε|. Its area is f(−∞) − f(∞) = 1. Its mean is zero because it is even.

For the variance put y = ε/kT and F(y) = 1/(1 + e^y). Since L is even,

∫ ε² L dε = 2(kT)² ∫₀^∞ y² (−dF/dy) dy = 4(kT)² ∫₀^∞ y F(y) dy.

The last step is an integration by parts; y²F vanishes at both ends. For y > 0,

F(y) = e^(−y) − e^(−2y) + e^(−3y) − …

The terms alternate and shrink, so every partial sum lies between 0 and e^(−y). This common integrable bound permits integration term by term. With ∫₀^∞ y e^(−ny) dy = 1/n²,

∫ ε² L dε = 4(kT)² Σ (−1)^(n+1)/n², n = 1, 2, 3, …

To find the sum, expand y² in a cosine series on −π ≤ y ≤ π. Its average is π²/3. Its other coefficients are

(2/π) ∫₀^π y² cos(ny) dy = −(4/πn) ∫₀^π y sin(ny) dy = 4(−1)^n/n²,

because ∫₀^π y sin(ny) dy = −π(−1)^n/n. The periodic continuation of y² is continuous and the coefficients are absolutely summable, so the series equals the function everywhere. At y = 0 it reads

0 = π²/3 + 4 Σ (−1)^n/n²,

that is, 4 Σ (−1)^(n+1)/n² = π²/3. The variance is (πkT)²/3. ∎

**Proof of the theorem**

*Derivative.* G depends on x and ε through their sum, so ∂G/∂x = ∂G/∂ε. The Gaussian decay permits differentiation under the integral. Integration by parts then gives

P(x) = ∫ f (∂G/∂ε) dε = [f G] + ∫ L(ε) G(ε + x − λ) dε.

The bracket vanishes because G vanishes at both ends of the unbounded band. Hence

P(x) = ∫ L(ε) G(ε + x − λ) dε.

*Part (i).* Both factors are positive. Integrating first over x gives 1 from G, and then over ε gives 1 from L.

*Part (ii).* Put x = λ + u and replace ε by −ε. Since L and G are even,

P(λ + u) = ∫ L(ε) G(u − ε) dε = ∫ L(ε) G(ε − u) dε = P(λ − u).

Thus P is symmetric, and half its area lies below λ. Since k vanishes as x → −∞, this gives k(λ) = k_max/2.

For the maximum, differentiate by u and set v = ε + u:

dP/du = ∫ L(v − u) G′(v) dv.

Fold the negative half of the integral onto the positive half, using G′(−v) = −G′(v) and L(−v − u) = L(v + u):

dP/du = ∫₀^∞ G′(v) [L(v − u) − L(v + u)] dv.

Let u > 0. For v > 0, |v − u| is smaller than v + u, so the bracket is positive, while G′(v) is negative. Therefore dP/du < 0. By symmetry P rises for u < 0, so its only maximum is at u = 0.

*Part (iii).* The mean is λ by symmetry. With u = v − ε,

σ² = ∫∫ (v − ε)² L(ε) G(v) dε dv = ∫ v² G dv − 2 ∫ vG dv ∫ εL dε + ∫ ε² L dε.

The middle term is zero because both means vanish. The other two are 2λkT and (πkT)²/3. ∎

**Remark 1: two sources of width.** The medium fluctuates and the metal electrons occupy a thermal range of energies. The two are independent, so their variances add. Their ratio is

[(πkT)²/3]/(2λkT) = π²kT/(6λ).

For λ much larger than kT the medium dominates. In the formal limit λ → 0 at fixed T, G becomes a delta function and P becomes L, whose variance does not vanish.

The correct inversion is

λ = [σ² − (πkT)²/3]/(2kT).

Leaving out the thermal term makes λ too large by π²kT/6, whatever the value of λ. At 298.15 K, kT = 0.02569 eV and this error is 0.042 eV, as in the opening example.

P is not a Gaussian. For large |u| it falls no faster than a multiple of exp(−|u|/kT), because L has such tails and G places finite weight near v = 0. A Gaussian falls faster.

**Remark 2: which rate is differentiated.** The theorem concerns dk/dx, not the slope of ln k. At x = λ we have dP/dx = 0, so

d²(ln k)/dx² = −(k_max P/k)² = −4P² < 0.

The logarithmic slope is therefore already falling at λ and has no maximum there.

A potential-step experiment on a tethered group gives a relaxation rate k + k_ox. For oxidation the medium starts around q = 1 and an empty metal state is needed:

k_ox(x) = k_max ∫ [1 − f(ε)] G(ε + x + λ) dε.

The difference of squares

(ε + x + λ)² − (ε + x − λ)² = 4λ(ε + x),

divided by 2s² = 4λkT, gives G(ε + x + λ) = G(ε + x − λ) exp[−(ε + x)/kT]. Also 1 − f = f exp(ε/kT). The factors containing ε cancel, leaving

k_ox(x) = exp(−x/kT) k(x).

The reduction rate is thus the relaxation rate divided by 1 + exp(−x/kT). Strictly, this division comes before the differentiation. At λ = 0.85 eV and 298.15 K it makes no visible difference near the peak, but at λ = 0.10 eV leaving it out moves the peak to 0.110 eV.

**Worked example**

Take λ = 0.85 eV, T = 298.15 K and k_max = 3.0×10⁴ s⁻¹. The two contributions are

2λkT = 2 × 0.85 × 0.025693 = 0.04368 eV²

(πkT)²/3 = 0.00217 eV².

Their sum is σ² = 0.04585 eV², so σ = 0.214 eV. Numerical differentiation of the rate integral gives the same variance. The agreement was also tested at λ = 0.30 eV and 350 K, and at λ = 0.05 eV and 600 K, where the thermal term is the larger one; in all three cases it held within one part in 10⁵.

The full width at half maximum is 0.504 eV, equal at this precision to that of a Gaussian of the same variance. The height of P is 1.86 eV⁻¹, so the steepest rise of the rate is 5.59×10⁴ s⁻¹ per eV.

The rate is 1.11 s⁻¹ at x = 0 and 1.50×10⁴ s⁻¹ at x = λ. At 0.40 and 1.30 eV, which lie equally far from λ, it is 534 and 29,466 s⁻¹. These add to k_max, as the symmetry requires, and P is 0.205 eV⁻¹ at both points.

*A limited potential window.* Suppose data end at x = 1.00 eV. The interval from 0 to 1.00 eV holds 76% of the area. Its mean is 0.762 eV and its variance 0.0248 eV². Put into the inversion formula, this variance gives

λ = (0.02483 − 0.00217)/(2 × 0.025693) = 0.44 eV,

about half the true value. The moments in the theorem belong to the whole peak. If the maximum is visible, symmetry offers a remedy: average (x − λ)² over the lower half alone. From 0 to λ this gives 0.04579 eV², within 0.2% of the full variance.

**Where the assumptions fail**

*Finite band.* If the band ends at ε = −B, the integration by parts leaves an extra term

−f(−B) G(x − λ − B).

It is a negative peak at x = λ + B. The rate now vanishes at both extremes of x, so the total area of dk/dx is zero and the theorem describes only the isolated first peak. For B = 5.0 eV the rate has fallen back to half of k_max at x = 5.85 eV, a formal value far beyond what water or the film would withstand. At x = 2λ = 1.70 eV the loss is below 10⁻⁸⁷ of k_max, so the band edge is irrelevant here.

*Energy-dependent tunnelling.* Let |V|²ρ vary as exp(aε), with the barrier fixed relative to the metal. To first order in a, the rate gains aJ, where J = k_max ∫ f ε G dε. Integration by parts gives

J′/k_max = ∫ LεG dε − ∫ fG dε.

Differentiate once more and set x = λ, where ∂G/∂x = −εG/s²:

J″/k_max = −(1 + r)P(λ), r = ∫ Lε²G dε/[s²P(λ)].

At the displaced maximum the second derivative of the rate vanishes. The shift δ therefore obeys P″(λ)δ = a(1 + r)P(λ). When λ is much larger than kT, r is small and P″(λ) ≈ −P(λ)/σ², so

δ ≈ −aσ².

If the applied potential falls linearly across the film, the average barrier moves by x/2 relative to the Fermi level. The coupling factor becomes exp[a(ε + x/2)], taking the barrier as untilted at x = 0. The extra first-order term axk/2 has second derivative ak_maxP(λ) at x = λ, since k″(λ) = 0. It cancels all but the small part r of the shift. At a = 0.01 eV⁻¹ the computed shifts are 1.04 and 0.05 times −aσ² for the fixed and tilted barriers.

To estimate a, use a two-band barrier in which |V|² falls with thickness d as exp(−βd), with

β = β₀√[1 − (2E/E_gap)²],

E being the energy from midgap. With d = 2.0 nm, β₀ = 10 nm⁻¹, E_gap = 8.0 eV and the Fermi level 0.5 eV above midgap,

a = −d(dβ/dE) = (20 × 4 × 0.5/64)/√(1 − 0.125²) = 0.63 eV⁻¹.

Holding this slope constant, the fixed barrier moves the peak by −0.026 eV and the tilted one by −0.0002 eV. The square-root formula is curved over the energies involved, however. Used in full, it gives −0.014 eV for the fixed barrier and, with β averaged along the tilted barrier, +0.013 eV for the tilted one. The near-perfect cancellation thus belongs to the constant-slope model and should not be expected of a real film. Even with constant slope, the tilted case loses its symmetry. The ratio of P at λ + σ to P at λ − σ is 0.94, and at λ + 3σ the derivative is negative, −0.14 of its peak value. The reason is that at large x the contributing electrons lie near ε = λ − x, so the coupling factor falls as exp[a(λ − x/2)]. There is then no plateau, and the variance statement fails although the maximum hardly moves. The position of the Fermi level in the gap is an illustrative choice. At midgap a is zero, but the curvature of the formula still moves the first maximum, by +0.018 eV for the fixed barrier and about +0.01 eV for the tilted one. With the level 0.5 eV below midgap a changes sign, and the full formula gives +0.073 and +0.015 eV. With the full formula these are in most cases only local maxima. The coupling grows towards deep levels, so the derivative can later rise again and exceed its first maximum. For the fixed barrier this happens at about x = 1.3, 1.7 and 2.2 eV with the level below, at and above midgap; for the tilted one it happens at about 2.4 and 3.1 eV with the level below and at midgap, and not up to 3.3 eV with the level above. Such driving forces would put about 0.7 V/nm or more across the film, which a real monolayer may not survive, so the far wings described here are formal.

*Potential lost in solution.* If a constant share γ of the applied potential acts on the reaction, the measured curve is k(γx). Its peak lies at λ/γ and its variance is σ²/γ². A film of relative permittivity 2.3 and thickness 2.0 nm has capacitance 1.02 μF/cm². In series with 20 μF/cm² on the solution side,

γ = 20/(20 + 1.02) = 0.952.

The peak appears at 0.893 eV, a shift of 0.043 eV, and the apparent variance is 0.0506 eV². The inversion formula would then give λ = 0.94 eV. Of the shifts found here, only that of the fixed barrier with the Fermi level below midgap is larger.

*Smaller effects.* At a coverage of 5×10⁻¹² mol/cm², with all groups still oxidised, the current at x = λ is 7.2 mA/cm². Through 1 Ω cm² it drops 7.2 mV, so the peak appears at 0.857 eV of applied driving force. The groups also change their own charge as they react. Full reduction adds 0.48 μC/cm² of negative charge, which the film and solution capacitances share, and lowers the driving force by 0.023 eV. At x = λ this alone lowers the rate constant by 8 to 9% over the decay (with 1 Ω cm² in series the ohmic drop fades at the same time, and the net fall after charging is about 6%), so it is best read early, once the current that charges the film has died away. For a 0.85 V step through 1 Ω cm², that current falls below 1% of the reaction current after about 9 μs, while the reaction time 1/k is 67 μs.

An independent spread of formal potentials with standard deviation 0.03 eV adds 0.0009 eV² to the variance found from the averaged rate, 2% of σ². The averaged rate is the one at the start of the decay. A rate taken from the time to fall to 1/e gives an increase of only 0.0004 eV².

A quantum vibration of energy ħω = 0.04 eV that carries λ_i = 0.10 eV of the total λ contributes λ_iħω coth(ħω/2kT) in place of 2λ_ikT. This follows on replacing kT in the coordinate variance by the mean oscillator energy (ħω/2)coth(ħω/2kT). The increase is 0.0010 eV², also about 2%, and the maximum moves by only −0.002 eV.

The level width ħk_max is 2×10⁻¹¹ eV, far below kT, consistent with weak coupling.

**The real case**

The parameters are rough values for a redox group tethered by an insulating organic monolayer to a metal electrode in water. They serve as an illustration: the rate at zero driving force depends strongly on the length and bonding of the tether, and the reorganisation energy on the redox group and its surroundings. The upper half of the peak can be hard to reach, since reduction of water or loss of the film can intervene; the window calculation shows how strongly this distorts the raw variance. Of the assumptions, full action of the applied potential, constant coupling and equal reorganisation energies all deserve scrutiny. For the values used here, potential lost in solution moves the peak by 0.04 eV. Coupling that varies with energy moves the first maximum by 0.01 to 0.07 eV, depending on the barrier and the Fermi level, and can remove the plateau. If the parabolas of Lemma 1 had λ = 0.81 eV for the oxidised state and 0.89 eV for the reduced one, the peak would lie 0.04 eV above their mean and its variance would be 0.052 eV².

In plating and polishing baths the result can apply only to outer-sphere electron transfer that also meets assumptions (A) to (D). At a bare metal the coupling may be too strong for the golden rule, and transport can hide the plateau. Metal deposition, in which ions lose their solvent shell and form bonds, lies outside the model, as do oxidants whose bonds break on reduction. The numerical output gives the remaining values for the example.

Values computed for the example and the checks

```
Reorganisation energy: 0.85 eV
Temperature: 298.15 K; kT: 0.025693 eV
Plateau rate k_max: 3.0e+04 1/s
Level width hbar*k_max: 1.97e-11 eV
Peak position: 0.85000 eV
Mean of peak: 0.85000 eV; area: 1.000000
Medium variance 2 lam kT: 0.043677 eV^2
Thermal variance (pi kT)^2/3: 0.002172 eV^2
Variance by formula: 0.045849 eV^2
Variance from differentiated rate: 0.045849 eV^2
Standard deviation: 0.2141 eV
Full width at half maximum: 0.5040 eV
Same width for a Gaussian: 0.5042 eV
Excess kurtosis: 0.00269
Peak height of P: 1.8637 1/eV
Peak slope of rate: 5.591e+04 1/s per eV
lambda if thermal term is forgotten: 0.8923 eV
lambda with thermal term: 0.8500 eV
x=0.00 eV: k=1.1073e+00 1/s, P=7.1832e-04 1/eV
x=0.40 eV: k=5.3426e+02 1/s, P=2.0463e-01 1/eV
x=0.85 eV: k=1.5000e+04 1/s, P=1.8637e+00 1/eV
x=1.30 eV: k=2.9466e+04 1/s, P=2.0463e-01 1/eV
Window 0 to 1.00 eV, area: 0.7582
Window mean: 0.7619 eV
Window variance: 0.024827 eV^2
Variance from lower half (0 to lambda): 0.045793 eV^2
Film: 2.0 nm, beta0 10.0 1/nm
Film gap 8.0 eV, Fermi above midgap 0.5 eV
Tunnelling slope a: 0.6299 1/eV
Small-slope shift/(-a var), fixed: 1.0422
Small-slope shift/(-a var), tilted: 0.0454
Peak shift, fixed barrier: -0.0261 eV
Peak shift, tilted barrier: -0.0002 eV
Tilted: P(lam+sigma)/P(lam-sigma): 0.9434
Tilted: P(lam+3 sigma)/P(peak): -0.1359
Film relative permittivity: 2.3
Film capacitance: 1.018 uF/cm2
Solution-side capacitance: 20.0 uF/cm2
Share of potential acting: 0.9516
Apparent peak with this share: 0.8933 eV
Apparent variance with this share: 0.050636 eV^2
Coverage: 5.0e-12 mol/cm2; R: 1.0 ohm cm2
Current at peak: 7.236 mA/cm2
Ohmic drop at peak: 7.236 mV
Formal-potential spread: 0.030 eV
Variance added by spread: 0.000900 eV^2
Inner mode: lambda_i 0.10 eV, quantum 0.040 eV
Variance added by quantum motion: 0.000998 eV^2
Band depth: 5.0 eV
Rate fraction lost at x=2 lambda: 4.8e-88
Finite band, k/k_max at lam+depth: 0.5000
Finite band, k/k_max 2 eV further: 5.4e-22
```
